# The 1/Z Expansion of Oscillator Strengths along Isoelectronic Sequences: a numerical check

```python
# Result under test: along an isoelectronic sequence, with lam = 1/Z,
#   f = f0 + f1*lam + f2*lam^2 + ...,
# where f0 is a hydrogenic constant if the zero-order energies differ, and f0 = 0
# if the principal quantum numbers are unchanged (then f = f1/Z + ...).
# Scaled Hamiltonian: H/Z^2 = H0 + lam*V, H0 hydrogenic, V electron repulsion.
# d0, d1, d2: series coefficients of the scaled transition energy.
# m0, m1: series coefficients of the scaled dipole matrix element of z.
# For an S lower state f = 2*(transition energy)*z^2. Hartree atomic units.
# Full CI is done in Slater functions r^n exp(-zeta r) of s and p type that
# contain the hydrogenic 1s, 2s, 2p exactly. The basis is small: d2, m1, the
# He-like f1, the Li-like f2 and the CI values are not converged, and the Li-like
# d2 and He-like f1 are off by more than 10%.
from math import factorial, sqrt
from itertools import combinations
from fractions import Fraction
import numpy as np
from scipy.linalg import eigh
from scipy.constants import fine_structure as alpha

PRIMITIVES = [(0, 1, 1.0), (0, 1, 0.5), (0, 2, 0.5), (0, 2, 0.22),
              (0, 1, 1.7), (0, 2, 1.3),
              (1, 2, 0.5), (1, 2, 0.18), (1, 2, 0.3), (1, 2, 1.2)]


def moment(n, a):
    """Integral of r^n exp(-a r) from zero to infinity."""
    return factorial(n) / a ** (n + 1)


def ordered_part(p, a, q, b):
    """Integral of r1^p exp(-a r1) r2^q exp(-b r2) over r1 < r2."""
    return sum(factorial(q) / factorial(j) / b ** (q - j + 1)
               * moment(p + j, a + b) for j in range(q + 1))


def angular_tables():
    """Angular integrals for the real harmonics s, px, py, pz by quadrature."""
    u, wu = np.polynomial.legendre.leggauss(4)
    phi = np.arange(8) * 2 * np.pi / 8
    uu, pp = np.meshgrid(u, phi, indexing="ij")
    weight = np.repeat(wu, 8) * 2 * np.pi / 8
    uu, pp = uu.ravel(), pp.ravel()
    s = np.sqrt(1 - uu ** 2)
    xyz = np.array([s * np.cos(pp), s * np.sin(pp), uu])
    harm = np.vstack([np.ones_like(uu), sqrt(3) * xyz]) / sqrt(4 * np.pi)
    cosg = xyz.T @ xyz
    legendre = np.array([np.ones_like(cosg), cosg, 1.5 * cosg ** 2 - 0.5])
    pair = np.einsum("ax,bx,x->abx", harm, harm, weight)
    rep = np.einsum("abx,kxy,cdy->kabcd", pair, legendre, pair, optimize=True)
    return rep, np.einsum("abx,x->ab", pair, uu)


ANG_REP, ANG_Z = angular_tables()


def build_orbitals(charge=1.0, minimal=False):
    """Eigenorbitals of -nabla^2/2 - charge/r and their integrals."""
    prim = [(l, n, z * charge) for l, n, z in PRIMITIVES]
    size = len(prim)
    S, h, r = (np.zeros((size, size)) for _ in range(3))
    for i, (l, n, a) in enumerate(prim):
        for j, (k, m, b) in enumerate(prim):
            t = a + b
            r[i, j] = moment(n + m + 1, t)
            if l == k:
                S[i, j] = moment(n + m, t)
                h[i, j] = (0.5 * ((n * m + l * (l + 1)) * moment(n + m - 2, t)
                                  - (n * b + m * a) * moment(n + m - 1, t)
                                  + a * b * moment(n + m, t))
                           - charge * moment(n + m - 1, t))
    columns, energies, lval = [], [], []
    for l in (0, 1):
        idx = [i for i in range(size) if prim[i][0] == l]
        e, c = eigh(h[np.ix_(idx, idx)], S[np.ix_(idx, idx)])
        keep = (2 - l) if minimal else len(idx)
        for q in range(keep):
            col = np.zeros(size)
            col[idx] = c[:, q]
            columns.append(col)
            energies.append(e[q])
            lval.append(l)
    C = np.array(columns).T
    R = np.zeros((3, size, size, size, size))
    pairs = [(i, j) for i in range(size) for j in range(i + 1)]
    for i, j in pairs:
        lij = prim[i][0] + prim[j][0]
        n, a = prim[i][1] + prim[j][1], prim[i][2] + prim[j][2]
        for p, q in pairs:
            lpq = prim[p][0] + prim[q][0]
            m, b = prim[p][1] + prim[q][1], prim[p][2] + prim[q][2]
            if (lij + lpq) % 2:
                continue
            for k in range(lij % 2, min(lij, lpq) + 1, 2):
                val = (ordered_part(n + k, a, m - k - 1, b)
                       + ordered_part(m + k, b, n - k - 1, a))
                for x, y in ((i, j), (j, i)):
                    R[k, x, y, p, q] = R[k, x, y, q, p] = val
    R = np.einsum("kabcd,ap,bq,cr,ds->kpqrs", R, C, C, C, C, optimize=True)
    r = C.T @ r @ C
    rad, ang = [], []
    for q, l in enumerate(lval):
        for a in ([0] if l == 0 else [1, 2, 3]):
            rad.append(q)
            ang.append(a)
    eri = sum(ANG_REP[k][np.ix_(ang, ang, ang, ang)]
              * R[k][np.ix_(rad, rad, rad, rad)] for k in range(3))
    z = ANG_Z[np.ix_(ang, ang)] * r[np.ix_(rad, rad)]
    M = len(rad)
    spatial, spin = np.arange(2 * M) % M, np.arange(2 * M) // M
    same = (spin[:, None] == spin[None, :]).astype(float)
    chem = (eri[np.ix_(spatial, spatial, spatial, spatial)]
            * same[:, :, None, None] * same[None, None, :, :])
    phys = chem.transpose(0, 2, 1, 3)
    return {"M": M, "e": np.array(energies)[rad],
            "sym": [(0, 1, 2, 4)[a] for a in ang],
            "W": phys - phys.transpose(0, 1, 3, 2),
            "z": z[np.ix_(spatial, spatial)] * same}


def bits(x):
    out = []
    while x:
        low = x & -x
        out.append(low.bit_length() - 1)
        x ^= low
    return out


def replace(det, hole, part):
    """Move one electron from hole to part; return new determinant and sign."""
    rest = det ^ (1 << hole)
    lo, hi = min(hole, part), max(hole, part)
    between = rest & ((1 << hi) - (1 << lo))
    return rest | (1 << part), (-1) ** between.bit_count()


def determinants(orb, n_up, n_down, symmetry):
    M, found = orb["M"], []
    for up in combinations(range(M), n_up):
        for down in combinations(range(M), n_down):
            s = 0
            for p in up + down:
                s ^= orb["sym"][p]
            if s == symmetry:
                found.append(sum(1 << p for p in up)
                             + sum(1 << (p + M) for p in down))
    return found


def sector(orb, dets):
    """Diagonal of H0 and full matrix of the electron repulsion V."""
    M, W = orb["M"], orb["W"]
    diag = np.array([sum(orb["e"][p % M] for p in bits(d)) for d in dets])
    V = np.zeros((len(dets), len(dets)))
    for i, di in enumerate(dets):
        occ = bits(di)
        V[i, i] = 0.5 * sum(W[p, q, p, q] for p in occ for q in occ)
        for j in range(i):
            dj = dets[j]
            diff = di ^ dj
            count = diff.bit_count()
            if count > 4:
                continue
            parts, holes = bits(diff & di), bits(diff & dj)
            mid, sign = replace(dj, holes[-1], parts[-1])
            if count == 2:
                val = sum(W[parts[0], q, holes[0], q] for q in bits(di & dj))
            else:
                mid, second = replace(mid, holes[0], parts[0])
                sign *= second
                val = W[parts[0], parts[1], holes[0], holes[1]]
            V[i, j] = V[j, i] = sign * val
    return diag, V


def expand(diag, V, reference, root):
    """Degenerate perturbation series for one state of a complex."""
    inside = np.abs(diag - reference) < 1e-7
    e1, U = np.linalg.eigh(V[np.ix_(inside, inside)])
    c0, c1 = np.zeros(len(diag)), np.zeros(len(diag))
    c0[inside] = U[:, root]
    w = V @ c0
    c1[~inside] = w[~inside] / (reference - diag[~inside])
    e2 = w[~inside] @ c1[~inside]
    coupling = U.T @ (V @ c1)[inside]
    mix = np.zeros(len(e1))
    for m in range(len(e1)):
        if m != root and abs(coupling[m]) > 1e-9:
            mix[m] = coupling[m] / (e1[root] - e1[m])
    c1[inside] = U @ mix
    return (reference, e1[root], e2), c0, c1


def transition(orb, n_up, n_down, low_ref, low_root, up_ref, up_root):
    low_d = determinants(orb, n_up, n_down, 0)
    up_d = determinants(orb, n_up, n_down, 4)
    low, up = sector(orb, low_d), sector(orb, up_d)
    D = np.zeros((len(up_d), len(low_d)))
    for i, di in enumerate(up_d):
        for j, dj in enumerate(low_d):
            diff = di ^ dj
            if diff.bit_count() == 2:
                p, h = bits(diff & di)[0], bits(diff & dj)[0]
                D[i, j] = replace(dj, h, p)[1] * orb["z"][p, h]
    el, l0, l1 = expand(*low, low_ref, low_root)
    eu, u0, u1 = expand(*up, up_ref, up_root)
    d = np.array(eu) - np.array(el)
    m0, m1 = u0 @ D @ l0, u1 @ D @ l0 + u0 @ D @ l1
    return {"low": low, "up": up, "D": D, "l0": l0, "u0": u0,
            "d": d, "m0": m0, "m1": m1}


def solve(part, lam, c0):
    """Lowest eigenstate with appreciable weight of the zero-order state c0."""
    e, c = np.linalg.eigh(np.diag(part[0]) + lam * part[1])
    k = int(np.argmax((c0 @ c) ** 2 > 0.01))
    return e[k], c[:, k]


def oscillator(t, lam):
    el, cl = solve(t["low"], lam, t["l0"])
    eu, cu = solve(t["up"], lam, t["u0"])
    return 2 * (eu - el) * (cu @ t["D"] @ cl) ** 2, el, eu - el


def close(a, b, tol):
    return abs(a - b) < tol * max(1.0, abs(b))


# Hydrogenic Slater integrals by direct quadrature, separate from the CI integrals
node, wt = np.polynomial.legendre.leggauss(200)
t01, w01 = (node + 1) / 2, wt / 2
grid, wgrid = 80 * t01, 80 * w01
HYD = {"1s": lambda r: 2 * r * np.exp(-r),
       "2s": lambda r: r * (1 - r / 2) * np.exp(-r / 2) / sqrt(2),
       "2p": lambda r: r ** 2 * np.exp(-r / 2) / (2 * sqrt(6))}


def slater(k, a, b, c, d):
    first = lambda r: HYD[a](r) * HYD[b](r)
    second = lambda r: HYD[c](r) * HYD[d](r)
    inner = grid[:, None] * t01[None, :]
    part = lambda g: (g(inner) * t01 ** k) @ w01
    return wgrid @ (second(grid) * part(first) + first(grid) * part(second))


F12s = slater(0, "1s", "1s", "2s", "2s")
G12s = slater(0, "1s", "2s", "1s", "2s")
F12p = slater(0, "1s", "1s", "2p", "2p")
G12p = slater(1, "1s", "2p", "1s", "2p")
Fss = slater(0, "2s", "2s", "2s", "2s")
Fpp = slater(0, "2p", "2p", "2p", "2p")
F2pp = slater(2, "2p", "2p", "2p", "2p")
Fsp = slater(0, "2s", "2s", "2p", "2p")
Gsp = slater(1, "2s", "2p", "2s", "2p")
radial_12 = wgrid @ (HYD["1s"](grid) * grid * HYD["2p"](grid))
radial_22 = wgrid @ (HYD["2s"](grid) * grid * HYD["2p"](grid))
core_s, core_p = 2 * F12s - G12s, 2 * F12p - G12p / 3
split = core_p - core_s
z22_sq = radial_22 ** 2 / 3
f_hyd = 2 * 0.375 * radial_12 ** 2 / 3
assert close(f_hyd, 2 ** 13 / 3 ** 9, 1e-10)
assert close(z22_sq, 9.0, 1e-10)

full, small = build_orbitals(), build_orbitals(minimal=True)
he = transition(full, 1, 1, -1.0, 0, -0.625, 1)
li = transition(full, 2, 1, -1.125, 0, -1.125, 0)
be = transition(small, 2, 2, -1.25, 0, -1.25, 1)
jump = transition(small, 1, 1, -1.0, 0, -0.25, 1)

# Scaling: an unscaled helium calculation with charge 2 and full repulsion
he2 = transition(build_orbitals(charge=2.0), 1, 1, -4.0, 0, -2.5, 1)
f_un, e_un, _ = oscillator(he2, 1.0)
f_sc, e_sc, _ = oscillator(he, 0.5)
assert close(f_un, f_sc, 1e-7) and close(e_un, 4 * e_sc, 1e-8)

# Series coefficients against diagonalization at small positive and negative lam
# (central differences leave an error of order step^2)
step = 1e-3
he_f0 = 2 * he["d"][0] * he["m0"] ** 2
he_f1 = 2 * (he["d"][1] * he["m0"] ** 2 + 2 * he["d"][0] * he["m0"] * he["m1"])
plus, minus = oscillator(he, step)[0], oscillator(he, -step)[0]
assert close((plus + minus) / 2, he_f0, 1e-3)
assert close((plus - minus) / (2 * step), he_f1, 1e-3)
assert close(he_f0, 2 * f_hyd, 1e-8)


def same_shell_coefficients(t):
    first = 2 * t["d"][1] * t["m0"] ** 2
    second = 2 * (t["d"][2] * t["m0"] ** 2 + 2 * t["d"][1] * t["m0"] * t["m1"])
    a, b = oscillator(t, step)[0] / step, oscillator(t, -step)[0] / (-step)
    assert close((a + b) / 2, first, 1e-3)
    assert close((a - b) / (2 * step), second, 1e-3)
    return first, second


li_f1, li_f2 = same_shell_coefficients(li)
be_f1, be_f2 = same_shell_coefficients(be)
assert close(li["d"][1], split, 1e-8)
assert close(li_f1, 2 * z22_sq * split, 1e-8)

# Beryllium-like zero-order mixing from a two-by-two matrix
mat = np.array([[2 * core_s + Fss, Gsp / sqrt(3)],
                [Gsp / sqrt(3), 2 * core_p + Fpp + 0.4 * F2pp]])
ev, vec = np.linalg.eigh(mat)
amp_s, amp_p = vec[:, 0] * np.sign(vec[0, 0])
upper = core_s + core_p + Fsp + Gsp / 3
be_formula = 2 * (upper - ev[0]) * 2 * z22_sq * (amp_s + amp_p / sqrt(3)) ** 2
be_single = 2 * (upper - mat[0, 0]) * 2 * z22_sq
assert close(be_f1, be_formula, 1e-8)

# Two-electron jump 1s^2 -> 2s2p singlet: f starts at lam^2
assert abs(jump["m0"]) < 1e-10
jump_ratio = oscillator(jump, step)[0] / oscillator(jump, step / 2)[0]
assert abs(jump_ratio - 4) < 0.05


# Fine structure of n = 2 from the Dirac energies of a one-electron ion
def dirac(Z, n, k):
    g = sqrt(k * k - (alpha * Z) ** 2)
    return (1 / sqrt(1 + (alpha * Z / (n - k + g)) ** 2) - 1) / alpha ** 2


dirac_ratio = (dirac(5, 2, 2) - dirac(5, 2, 1)) / (alpha ** 2 * 5 ** 4 / 32)
assert abs(dirac_ratio - 1) < 5e-3
Z_cross = (32 * split / alpha ** 2) ** (1 / 3)

frac = lambda x: Fraction(float(x)).limit_denominator(7000)
print("Hydrogenic integrals at Z=1 (hartree):")
for name, val in (("F0(1s,2s)", F12s), ("G0(1s,2s)", G12s),
                  ("F0(1s,2p)", F12p), ("G1(1s,2p)", G12p),
                  ("F0(2s,2s)", Fss), ("F0(2p,2p)", Fpp), ("F2(2p,2p)", F2pp),
                  ("F0(2s,2p)", Fsp), ("G1(2s,2p)", Gsp)):
    print(f"  {name} = {frac(val)} = {val:.8f}")
print(f"z(2s,2p)^2 at Z=1 = {z22_sq:.6f} bohr^2")
print(f"hydrogen f(1s-2p) = {f_hyd:.6f}")
print("He-like 1s2 -> 1s2p singlet, dimensionless f:")
print(f"  f0 = {he_f0:.6f}, f1 = {he_f1:.4f} (s,p basis)")
print("  Z, f(CI), f0+f1/Z:")
for Z in (2, 5, 10, 30, 100):
    print(f"  {Z:3d} {oscillator(he, 1 / Z)[0]:.5f} {he_f0 + he_f1 / Z:.5f}")
print(f"He Z=2 unscaled CI: f = {f_un:.6f}, E = {e_un:.6f} hartree")
print("Li-like 2s -> 2p:")
print(f"  d1 = {split:.8f} hartree, d2 = {li['d'][2]:.6f} hartree")
print(f"  m0 = {abs(li['m0']):.6f} bohr, "
      f"m1 = {li['m1'] * np.sign(li['m0']):.5f} bohr")
print(f"  f1 = {li_f1:.6f}, f2 = {li_f2:.4f} (s,p basis)")
print("  Z, dE(CI)/hartree, f(CI), Z*f(CI), f1/Z, f1/Z+f2/Z^2:")
for Z in (3, 4, 6, 10, 20, 50, 100):
    f, e, de = oscillator(li, 1 / Z)
    print(f"  {Z:3d} {Z * Z * de:.5f} {f:.5f} {Z * f:.5f} "
          f"{li_f1 / Z:.5f} {li_f1 / Z + li_f2 / Z ** 2:.5f}")
print(f"Li Z=3 ground energy (CI) = {9 * oscillator(li, 1 / 3)[1]:.5f} hartree")
print("Be-like 2s2 -> 2s2p singlet:")
print(f"  amplitudes 2s2: {amp_s:.6f}, 2p2: {amp_p:.6f}")
print(f"  d1 mixed = {upper - ev[0]:.6f} hartree, "
      f"unmixed = {upper - mat[0, 0]:.6f} hartree")
print(f"  f1 mixed = {be_formula:.6f}, unmixed = {be_single:.6f}")
print(f"Two-electron jump: f(lam)/f(lam/2) = {jump_ratio:.4f} at lam = {step}")
print(f"Dirac/leading fine-structure splitting at Z=5 = {dirac_ratio:.5f}")
print(f"Unscreened fine structure equals d1*Z (Li-like) at Z = {Z_cross:.1f}")
print("verified")
```

Output:

```
Hydrogenic integrals at Z=1 (hartree):
  F0(1s,2s) = 17/81 = 0.20987654
  G0(1s,2s) = 16/729 = 0.02194787
  F0(1s,2p) = 59/243 = 0.24279835
  G1(1s,2p) = 112/2187 = 0.05121171
  F0(2s,2s) = 77/512 = 0.15039063
  F0(2p,2p) = 93/512 = 0.18164063
  F2(2p,2p) = 45/512 = 0.08789063
  F0(2s,2p) = 83/512 = 0.16210938
  G1(2s,2p) = 45/512 = 0.08789063
z(2s,2p)^2 at Z=1 = 9.000000 bohr^2
hydrogen f(1s-2p) = 0.416197
He-like 1s2 -> 1s2p singlet, dimensionless f:
  f0 = 0.832393, f1 = -0.9445 (s,p basis)
  Z, f(CI), f0+f1/Z:
    2 0.27063 0.36015
    5 0.60240 0.64350
   10 0.72602 0.73794
   30 0.79954 0.80091
  100 0.82283 0.82295
He Z=2 unscaled CI: f = 0.270627, E = -2.898707 hartree
Li-like 2s -> 2p:
  d1 = 0.07072093 hartree, d2 = -0.104923 hartree
  m0 = 3.000000 bohr, m1 = 4.73134 bohr
  f1 = 1.272977, f2 = 2.1266 (s,p basis)
  Z, dE(CI)/hartree, f(CI), Z*f(CI), f1/Z, f1/Z+f2/Z^2:
    3 0.06858 0.76968 2.30905 0.42433 0.66062
    4 0.14181 0.51959 2.07838 0.31824 0.45116
    6 0.28314 0.27560 1.65360 0.21216 0.27124
   10 0.57501 0.14856 1.48555 0.12730 0.14856
   20 1.29462 0.06898 1.37960 0.06365 0.06897
   50 3.42503 0.02631 1.31564 0.02546 0.02631
  100 6.96411 0.01294 1.29428 0.01273 0.01294
Li Z=3 ground energy (CI) = -7.47114 hartree
Be-like 2s2 -> 2s2p singlet:
  amplitudes 2s2: 0.974321, 2p2: -0.225165
  d1 mixed = 0.123463 hartree, unmixed = 0.111737 hartree
  f1 mixed = 3.168520, unmixed = 4.022516
Two-electron jump: f(lam)/f(lam/2) = 4.0132 at lam = 0.001
Dirac/leading fine-structure splitting at Z=5 = 1.00083
Unscreened fine structure equals d1*Z (Li-like) at Z = 34.9
verified
```
